# Degenerate quantum capacitance of an InGaAs valley beneath 1.2 nm EOT: a numerical check

```python
"""
Result under test: one parabolic, spin-degenerate 2D subband of mass m has the
degenerate quantum capacitance C_q = m e^2/(pi hbar^2). It equals that of an
SiO2-equivalent layer of thickness kappa_SiO2*a_B/(4*m/m0).
In a gate stack: 1/C_g = 1/C_ox + 1/C_q + 1/C_c, where C_ox is the insulator
capacitance and C_c comes from the finite depth of the charge in the channel.
Internal units: eV, nm, V; densities in nm^-2; capacitances in electrons/(V nm^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit, j1

# Constants in the internal units
half_hbar2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # hbar^2/(2 m0), eV nm^2
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9                # V nm
bohr = sc.physical_constants["Bohr radius"][0] * 1e9   # nm
to_uF = sc.e * 1e20                                    # to uF/cm^2
to_cm2 = 1e14                                          # nm^-2 to cm^-2

# Chosen inputs and rough typical material parameters
mass = 0.043
eot = 1.2
kappa_sio2 = 3.9
temperature = 300.0
fermi = 0.10
width = 10.0
kappa_channel = 13.9
alpha = 1.2
kappa_highk = 18.0
barrier_highk = 2.0
mass_highk = 0.2
barrier_back = 0.5
mass_back = 0.075
trap_density = 1e12
satellite = 0.5
kT = sc.k * temperature / sc.e
hb = half_hbar2 / mass

# Derived formulas for the ideal problem
dos = 1 / (2 * np.pi * hb)
cq0 = dos
cox = kappa_sio2 / (e_over_eps0 * eot)
t_equal = kappa_sio2 * bohr / (4 * mass)
cg_ideal = 1 / (1 / cox + 1 / cq0)

# Test: count allowed momenta in a periodic square, two spins per momentum
box = 6000.0
index = np.arange(-700, 701)
k_squared = (2 * np.pi / box)**2 * (index[:, None]**2 + index[None, :]**2)
parabolic = hb * k_squared


def counted_dos(energies, low, high):
    assert high < energies[0, len(index) // 2]
    return 2 * np.count_nonzero((energies > low) & (energies <= high)) / (
        box**2 * (high - low))


dos_count = counted_dos(parabolic, 0.05, 0.15)
assert abs(dos_count / dos - 1) < 3e-3
t_from_count = kappa_sio2 / (e_over_eps0 * dos_count)
assert abs(t_from_count / t_equal - 1) < 3e-3

# Test: nonparabolic density of states, with hard-wall confinement energy
confinement = hb * (np.pi / width)**2
gamma = confinement + fermi
dos_factor = np.sqrt(1 + 4 * alpha * gamma)
energy_np = (dos_factor - 1) / (2 * alpha)
bands_np = (np.sqrt(1 + 4 * alpha * (confinement + parabolic)) - 1) / (2 * alpha)
dos_np_count = counted_dos(bands_np, energy_np - 0.03, energy_np + 0.03)
assert abs(dos_np_count / (dos * dos_factor) - 1) < 5e-3


# Test: thermal density and capacitance from a momentum-space integral
def density_integral(mu):
    return quad(lambda k: k / np.pi * expit((mu - hb * k * k) / kT),
                0, 2.0, epsabs=1e-12, epsrel=1e-11, limit=300)[0]


n_op = dos * kT * np.logaddexp(0, fermi / kT)
cq_T = cq0 * expit(fermi / kT)
step = 1e-3
cq_numeric = (density_integral(fermi + step)
              - density_integral(fermi - step)) / (2 * step)
assert abs(density_integral(fermi) / n_op - 1) < 1e-6
assert abs(cq_numeric / cq_T - 1) < 1e-3

# Schroedinger-Poisson solution in a hard-wall channel
n_cells = 300
h = width / n_cells
off_diagonal = -hb / h**2 * np.ones(n_cells - 2)


def lowest_levels(potential):
    levels, states = eigh_tridiagonal(2 * hb / h**2 + potential, off_diagonal,
                                      select="i", select_range=(0, 1))
    return levels, states[:, 0]**2


def levels_at_density(n):
    """Levels relative to the band edge at the insulator; fixed density n."""
    profile = lowest_levels(np.zeros(n_cells - 1))[1]
    for _ in range(60):
        beyond = 1 - np.concatenate(([0.0], np.cumsum(profile)[:-1]))
        potential = e_over_eps0 * n * h / kappa_channel * np.cumsum(beyond)
        levels, new_profile = lowest_levels(potential)
        change = np.max(np.abs(new_profile - profile))
        profile = 0.5 * (profile + new_profile)
    assert change < 1e-9
    return levels, profile


# Test: low-density centroid length from perturbation theory
d_low = width * (1 / 3 + 5 / (8 * np.pi**2))
n_small = 1e-4
shift = levels_at_density(n_small)[0][0] - levels_at_density(0.0)[0][0]
d_low_numeric = shift / n_small * kappa_channel / e_over_eps0
assert abs(d_low_numeric / d_low - 1) < 3e-3

levels_op, profile_op = levels_at_density(n_op)
dn = 0.02 * n_op
inverse_cc = (levels_at_density(n_op + dn)[0][0]
              - levels_at_density(n_op - dn)[0][0]) / (2 * dn)
cc = 1 / inverse_cc
d_op = inverse_cc * kappa_channel / e_over_eps0
mean_position = np.sum(profile_op * h * np.arange(1, n_cells))
cg_three = 1 / (1 / cox + 1 / cq_T + 1 / cc)

# Independent gate-driven solution with the insulator on the Poisson grid
n_ox = 12
bonds = np.concatenate((np.full(n_ox, kappa_sio2 / (eot / n_ox)),
                        np.full(n_cells, kappa_channel / h)))
diagonal = bonds + np.append(bonds[1:], 0.0)
poisson = (np.diag(diagonal) - np.diag(bonds[1:], 1) - np.diag(bonds[1:], -1))
poisson_inverse = np.linalg.inv(poisson)


def density_at_gate_voltage(voltage):
    """Fermi level is zero; the gate potential is the only driving input."""
    charge = np.zeros(n_cells - 1)
    for _ in range(120):
        source = np.zeros(len(bonds))
        source[0] = bonds[0] * voltage
        source[n_ox:n_ox + n_cells - 1] -= e_over_eps0 * charge
        phi = poisson_inverse @ source
        levels, profile = lowest_levels(-phi[n_ox:n_ox + n_cells - 1])
        n = dos * kT * np.logaddexp(0, -levels[0] / kT)
        change = np.max(np.abs(n * profile - charge))
        charge = charge + 0.3 * (n * profile - charge)
    assert change < 1e-9
    return np.sum(charge)


gate_voltage = levels_op[0] + fermi + n_op / cox
dv = 0.004
cg_numeric = (density_at_gate_voltage(gate_voltage + dv)
              - density_at_gate_voltage(gate_voltage - dv)) / (2 * dv)
assert abs(density_at_gate_voltage(gate_voltage) / n_op - 1) < 1e-4
assert abs(cg_numeric / cg_three - 1) < 3e-3

# Exchange correction, tested from the real-space exchange hole
coulomb = e_over_eps0 / (4 * np.pi * kappa_channel)
n_zero = dos * fermi
k_fermi = np.sqrt(2 * np.pi * n_zero)
exchange_slope = -2 * coulomb / k_fermi
hole_integral = quad(lambda x: (2 * j1(x) / x)**2, 1e-8, 200, limit=500)[0]


def exchange_energy_density(n):
    kf = np.sqrt(2 * np.pi * n)
    return -n**2 * coulomb * 2 * np.pi * hole_integral / (4 * kf)


dx = 0.05 * n_zero
exchange_numeric = (exchange_energy_density(n_zero + dx)
                    - 2 * exchange_energy_density(n_zero)
                    + exchange_energy_density(n_zero - dx)) / dx**2
assert abs(exchange_numeric / exchange_slope - 1) < 2e-3

# Sizes of other neglected effects
cg_np = 1 / (1 / cox + 1 / (cq_T * dos_factor) + 1 / cc)
spacing = levels_op[1] - levels_op[0]
second_share = expit((fermi - spacing) / kT)
fermi_above_edge = levels_op[0] + fermi
satellite_factor = np.exp(-(satellite - fermi_above_edge) / kT)
trap_cap = trap_density / to_cm2
decay_back = np.sqrt(half_hbar2 / (mass_back * (barrier_back - confinement)))
highk_thickness = eot * kappa_highk / kappa_sio2
highk_field = n_op * e_over_eps0 / kappa_highk * 10
wkb = 2 * highk_thickness * np.sqrt(
    mass_highk * (barrier_highk - fermi_above_edge) / half_hbar2)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Mass ratio", mass, fmt=".3f")
show("Insulator EOT", eot, "nm", ".2f")
show("SiO2 relative permittivity", kappa_sio2, fmt=".1f")
show("Bohr radius", bohr, "nm", ".6f")
show("Density of states", dos * to_cm2, "eV^-1 cm^-2", ".4e")
show("Density of states by counting", dos_count * to_cm2, "eV^-1 cm^-2", ".4e")
show("Degenerate quantum capacitance", cq0 * to_uF, "uF/cm2")
show("Same, converted", cq0 * to_uF * 0.01, "F/m2", ".5f")
show("Insulator capacitance", cox * to_uF, "uF/cm2")
show("Thickness equivalent to C_q", t_equal, "nm")
show("Ideal series capacitance", cg_ideal * to_uF, "uF/cm2")
show("Ideal series / insulator capacitance", cg_ideal / cox)
show("Temperature", temperature, "K", ".0f")
show("kT", kT, "eV", ".5f")
show("Fermi level above subband bottom", fermi, "eV", ".2f")
show("Density at zero temperature", n_zero * to_cm2, "cm^-2", ".4e")
show("Density at 300 K", n_op * to_cm2, "cm^-2", ".4e")
show("Thermal factor of C_q", cq_T / cq0)
show("C_q at 300 K", cq_T * to_uF, "uF/cm2")
show("Channel width", width, "nm", ".1f")
show("Channel relative permittivity (rough)", kappa_channel, fmt=".1f")
show("Flat-well confinement energy", confinement, "eV")
show("Low-density centroid length, formula", d_low, "nm")
show("Low-density centroid length, numerical", d_low_numeric, "nm")
show("Differential centroid length at 300 K density", d_op, "nm")
show("Mean charge depth at 300 K density", mean_position, "nm")
show("Centroid capacitance", cc * to_uF, "uF/cm2")
show("Three-element gate capacitance", cg_three * to_uF, "uF/cm2")
show("Gate-driven numerical capacitance", cg_numeric * to_uF, "uF/cm2")
show("Nonparabolicity (rough)", alpha, "eV^-1", ".1f")
show("Nonparabolic factor of C_q", dos_factor)
show("Nonparabolic factor by counting", dos_np_count / dos)
show("Gate capacitance with centroid and nonparabolicity", cg_np * to_uF, "uF/cm2")
show("Fermi wave number", k_fermi, "nm^-1")
show("Strict-2D exchange change of 1/C_q", 100 * exchange_slope * dos, "%", ".2f")
show("Second-subband spacing", spacing, "eV")
show("Second-subband addition to C_q", 100 * second_share, "%", ".3f")
show("Fermi level above channel edge at insulator", fermi_above_edge, "eV")
show("Satellite-valley separation (rough)", satellite, "eV", ".1f")
show("Satellite-valley Boltzmann factor", satellite_factor, fmt=".2e")
show("Interface-trap density (rough)", trap_density, "eV^-1 cm^-2", ".1e")
show("Interface-trap capacitance", trap_cap * to_uF, "uF/cm2")
show("Trap capacitance / C_q", 100 * trap_cap / cq0, "%", ".2f")
show("Back barrier (rough)", barrier_back, "eV", ".1f")
show("Back-barrier mass ratio (rough)", mass_back, fmt=".3f")
show("Back-barrier amplitude decay length", decay_back, "nm", ".3f")
show("High-k relative permittivity (rough)", kappa_highk, fmt=".1f")
show("High-k physical thickness", highk_thickness, "nm", ".2f")
show("High-k field from channel charge", highk_field, "MV/cm", ".3f")
show("High-k barrier above channel edge (rough)", barrier_highk, "eV", ".1f")
show("High-k tunnelling mass ratio (rough)", mass_highk, fmt=".1f")
show("High-k WKB transmission factor", np.exp(-wkb), fmt=".2e")
print("all tests passed")
```

Printed output:

```
Mass ratio: 0.043
Insulator EOT: 1.20 nm
SiO2 relative permittivity: 3.9
Bohr radius: 0.052918 nm
Density of states: 1.7962e+13 eV^-1 cm^-2
Density of states by counting: 1.7961e+13 eV^-1 cm^-2
Degenerate quantum capacitance: 2.8779 uF/cm2
Same, converted: 0.02878 F/m2
Insulator capacitance: 2.8776 uF/cm2
Thickness equivalent to C_q: 1.1999 nm
Ideal series capacitance: 1.4389 uF/cm2
Ideal series / insulator capacitance: 0.5000
Temperature: 300 K
kT: 0.02585 eV
Fermi level above subband bottom: 0.10 eV
Density at zero temperature: 1.7962e+12 cm^-2
Density at 300 K: 1.8058e+12 cm^-2
Thermal factor of C_q: 0.9795
C_q at 300 K: 2.8190 uF/cm2
Channel width: 10.0 nm
Channel relative permittivity (rough): 13.9
Flat-well confinement energy: 0.0874 eV
Low-density centroid length, formula: 3.9666 nm
Low-density centroid length, numerical: 3.9653 nm
Differential centroid length at 300 K density: 3.5525 nm
Mean charge depth at 300 K density: 4.7239 nm
Centroid capacitance: 3.4644 uF/cm2
Three-element gate capacitance: 1.0092 uF/cm2
Gate-driven numerical capacitance: 1.0092 uF/cm2
Nonparabolicity (rough): 1.2 eV^-1
Nonparabolic factor of C_q: 1.3783
Nonparabolic factor by counting: 1.3784
Gate capacitance with centroid and nonparabolicity: 1.1192 uF/cm2
Fermi wave number: 0.3359 nm^-1
Strict-2D exchange change of 1/C_q: -11.08 %
Second-subband spacing: 0.2570 eV
Second-subband addition to C_q: 0.230 %
Fermi level above channel edge at insulator: 0.2757 eV
Satellite-valley separation (rough): 0.5 eV
Satellite-valley Boltzmann factor: 1.70e-04
Interface-trap density (rough): 1.0e+12 eV^-1 cm^-2
Interface-trap capacitance: 0.1602 uF/cm2
Trap capacitance / C_q: 5.57 %
Back barrier (rough): 0.5 eV
Back-barrier mass ratio (rough): 0.075
Back-barrier amplitude decay length: 1.110 nm
High-k relative permittivity (rough): 18.0
High-k physical thickness: 5.54 nm
High-k field from channel charge: 0.182 MV/cm
High-k barrier above channel edge (rough): 2.0 eV
High-k tunnelling mass ratio (rough): 0.2
High-k WKB transmission factor: 3.36e-15
all tests passed
```
